\section*{Why Hydrogen Content Shifts Second-Order but Not First-Order Desorption Peaks}

\section{Two films on the same heating ramp}

Two oxide films of equal thickness are heated in vacuum at the same constant rate while a mass spectrometer records the H$_2$ that leaves. One film holds ten times as much hydrogen as the other. Its signal is larger, as expected. The question is whether the signal also peaks at a different temperature.

If hydrogen atoms leave independently over one barrier that does not depend on content, the peak stays where it was. If the slow step is the meeting of two atoms to form H$_2$, the fuller film peaks at a lower temperature. In these notes the kinetic order is treated first, with everything else held fixed. Film thickness, diffusion, unequal traps, repulsion between hydrogen atoms and the return of gas are then added one at a time, and their sizes are compared.

The basic model assumes a uniform hydrogen concentration $c$ (atoms per volume), a single barrier $E$ and a prefactor $A$ that do not depend on $c$, and no return of desorbed gas. The ramp is
\begin{equation}
T=T_0+\beta t ,
\end{equation}
with $T_0$ so low that almost nothing leaves at the start. Pumping is taken to be fast, so the signal follows the release rate. Each H$_2$ carries two atoms, so the molecular signal is half the atomic loss rate; this constant factor does not move the peak.

\section{The cause: counting possible events}

Hold the temperature fixed for a moment and let $n$ atoms remain. If each leaves with probability $\lambda$ per unit time, the mean wait for the next departure is $1/(\lambda n)$. The mean time to lose half of $n_0$ atoms is
\begin{equation}
t_{1/2}=\sum_{n=n_0/2+1}^{n_0}\frac{1}{\lambda n}\approx\frac1\lambda\int_{n_0/2}^{n_0}\frac{dn}{n}=\frac{\ln 2}{\lambda}.
\end{equation}
The number $n_0$ has cancelled: more atoms give more events, but also more atoms to remove.

Now let any two atoms react with probability $\kappa$ per unit time. There are $n(n-1)/2$ pairs, so the mean wait is $2/[\kappa n(n-1)]$. Each event removes two atoms, so the sum runs over every second $n$ and becomes an integral with $dn/2$:
\begin{equation}
t_{1/2}\approx\int_{n_0/2}^{n_0}\frac{dn}{2}\,\frac{2}{\kappa n^2}
=\frac1\kappa\left(\frac{2}{n_0}-\frac1{n_0}\right)=\frac{1}{\kappa n_0}.
\end{equation}
The explicit sums for 400 and 4000 atoms give $0.6919$ and $0.6930$ in units of $1/\lambda$ for single departures, but $2.491\times10^{-3}$ and $2.499\times10^{-4}$ in units of $1/\kappa$ for pairs. Ten times the content makes pairwise loss ten times faster for each atom, because each atom has ten times as many partners.

For large $n$ the two mean-field rate equations are
\begin{equation}
\frac{dc}{dt}=-k_1c,\qquad \frac{dc}{dt}=-k_2c^2,\qquad k_i=A_ie^{-E_i/k_BT}.
\label{eq:rates}
\end{equation}
The loss rate per atom is $k_1$ in the first and $k_2c$ in the second. The square requires partners that meet at random. Atoms already bound in pairs, each pair leaving independently, obey the first equation although they emerge as H$_2$. The molecule in the spectrum therefore does not reveal the order.

\section{First order: content sets only the height}

Since $dT=\beta\,dt$, define for either process
\begin{equation}
K(T)=\int_{T_0}^{T}\frac{k(T')}{\beta}\,dT',\quad K'=\frac{k}{\beta},\quad a=\frac{d\ln k}{dT}=\frac{E}{k_BT^2},\quad \varepsilon=\frac{E}{k_BT}.
\end{equation}
A prime on $K$ or $a$ means $d/dT$, and $aT=\varepsilon$. The first-order equation becomes $dc/dT=-K'c$, with solution
\begin{equation}
c=c_0e^{-K(T)},\qquad r=k_1c=c_0\,k_1e^{-K}.
\end{equation}
The initial content $c_0$ multiplies the whole curve. Tenfold content gives a tenfold signal at every temperature and leaves the shape unchanged.

The peak follows from the logarithmic derivative,
\begin{equation}
\frac{d\ln r}{dT}=a-K'=0\quad\Rightarrow\quad \frac{E_1}{k_BT_p^2}=\frac{A_1}{\beta}e^{-E_1/k_BT_p}.
\label{eq:first}
\end{equation}
The left side of the last equation falls with temperature and the right side rises, so they cross once. Below the crossing $r$ grows, above it $r$ decays, and the crossing is the maximum. It contains the barrier, the prefactor and the heating rate, but not $c_0$.

\section{Second order: content enters the balance}

For pairwise loss $dc/dT=-K'c^2$. Dividing by $-c^2$ gives $d(1/c)/dT=K'$, hence
\begin{equation}
\frac1c=\frac1{c_0}+K,\qquad c=\frac{c_0}{1+c_0K},\qquad r=k_2c^2=\frac{k_2}{(1/c_0+K)^2}.
\label{eq:second}
\end{equation}
The logarithmic derivative of $r$ is $a+2c'/c=a-2K'c$. Inserting $c$ and taking out a positive factor,
\begin{equation}
\frac{d\ln r}{dT}=\frac{a\,c_0}{1+c_0K}\left[\frac1{c_0}-G(T)\right],\qquad G=\frac{2K'}{a}-K .
\end{equation}
The peak therefore obeys
\begin{equation}
\frac{1}{c_0}=G(T_p).
\label{eq:G}
\end{equation}
To see how $G$ varies, use $K''=aK'$ and $a'=-2a/T$:
\begin{align}
\frac{dG}{dT}&=\frac{2K''}{a}-\frac{2K'a'}{a^2}-K'\nonumber\\
&=2K'+\frac{4K'}{aT}-K'=K'\left(1+\frac4\varepsilon\right)>0 .
\label{eq:dG}
\end{align}
$G$ rises steadily, and without bound, since $2K'/a$ grows as $T^2$ at high temperature while $K$ grows only as $T$. A cold start means $G(T_0)<1/c_0$, so there is one crossing, and it is a maximum. Raising $c_0$ lowers $1/c_0$, and a rising $G$ reaches the lower value at a lower temperature. Within the model the peak temperature therefore falls strictly with content.

The size of the fall follows by differentiating \eqref{eq:G}. Since $d(1/c_0)=-d\ln c_0/c_0$,
\begin{equation}
\frac{dT_p}{d\ln c_0}=-\frac{1}{c_0K'(1+4/\varepsilon)} .
\label{eq:slope}
\end{equation}
For a simpler form, integrate $K$ by parts. Because $K'=(K')'/a$ and $(1/a)'=2k_BT/E=2/\varepsilon$,
\begin{equation}
K\simeq\frac{K'}{a}-\int_{T_0}^{T}\frac{2}{\varepsilon}K'\,dT'\approx\frac{K'}{a}\left(1-\frac2\varepsilon\right),
\end{equation}
where the tiny term at $T_0$ is dropped, and then terms of relative order $1/\varepsilon^2$. Equation \eqref{eq:G} becomes $1/c_0\approx(K'/a)(1+2/\varepsilon)$, so
\begin{equation}
\frac{dT_p}{d\ln c_0}\approx-\frac1a\,\frac{1+2/\varepsilon}{1+4/\varepsilon}\approx-\frac{k_BT_p^2}{E_2}\left(1-\frac{2}{\varepsilon}\right).
\label{eq:slopeapprox}
\end{equation}
The leading factor $k_BT_p^2/E_2$ is the temperature rise that multiplies $k_2$ by about $e$. A film with $e$ times less hydrogen needs nearly that much extra heating to restore the loss rate per atom.

\subsection{What remains at the peak}

Let $q=aK/K'\approx1-2/\varepsilon$ at the peak. In first order $a=K'$, so $K=q$ and the fraction left is $e^{-q}$, slightly above $1/e$. In second order let $x=c/c_0=1/(1+c_0K)$. The peak condition is $a=2K'c_0x$, so $c_0K=q\,c_0K'/a=q/(2x)$. Then
\begin{equation}
\frac1x=1+\frac{q}{2x}\quad\Rightarrow\quad x=1-\frac q2\approx\frac12+\frac1\varepsilon .
\end{equation}
Setting $x=1/2$ gives the simple estimate $E_2/(k_BT_p^2)=c_0k_2/\beta$. As $x$ is really a little larger, the estimate asks for too large a $k_2$ and puts the peak slightly too high.

\subsection{The two edges}

Equation \eqref{eq:second} also explains the shape. On the cold side $c_0K\ll1$ and $r\approx k_2c_0^2$, so tenfold content gives a hundredfold signal. On the hot side $c_0K\gg1$ and $r\approx k_2/K^2$, which has forgotten the content: the fuller film has burned off its excess. The leading edge moves to lower temperature while the trailing edges merge.

\section{Numbers for a thin HfO$_2$ film}

Take a film of thickness $d=20$ nm in the rough regime of hydrogen-containing amorphous HfO$_2$, with $10^{20}$ to $10^{21}$ H atoms per cm$^3$ and $\beta=0.5$ K/s from 300 K. The barriers are model choices: $E_1=1.8$ eV for independent detachment and $E_2=1.4$ eV for recombination. Both use an attempt frequency $\nu=10^{13}$ s$^{-1}$, and $A_1=\nu$.

For second order, let atoms diffuse quickly through the film and recombine at its one open face. With site spacing $s=0.3$ nm, the outermost layer holds $cs$ atoms per area. Pairs within an area $s^2$ of each other react at rate $\nu e^{-E_2/k_BT}$, which gives an H$_2$ flux
\begin{equation}
\Phi=\nu s^2(cs)^2e^{-E_2/k_BT}=wc^2,\qquad w=\nu s^4e^{-E_2/k_BT}.
\end{equation}
Two atoms leave per molecule, so $d\,dc/dt=-2wc^2$ and $k_2=2w/d$. The prefactor is
\begin{equation}
A_2=\frac{2(10^{13}\,\mathrm{s^{-1}})(0.3\,\mathrm{nm})^4}{20\,\mathrm{nm}}=8.1\times10^{9}\,\mathrm{nm^3/s}=8.1\times10^{-12}\,\mathrm{cm^3/s}.
\end{equation}
Numerical factors of order one, including the $1/2$ for counting each pair once, are left out of $w$, which is only an estimate.

Numerical integration of \eqref{eq:rates} gives these peaks:
\begin{center}
\begin{tabular}{ccc}
$c_0$ (cm$^{-3}$) & first order (K) & second order (K)\\
$1\times10^{20}$ & 622.6 & 661.3\\
$3\times10^{20}$ & 622.6 & 635.0\\
$1\times10^{21}$ & 622.6 & 608.5
\end{tabular}
\end{center}
The roots of \eqref{eq:first} and \eqref{eq:G} agree with the integrated peaks to the digits shown. The first-order peak lies at 349.5~$^\circ$C for all three contents; the second-order peak moves from 388.1 to 335.3~$^\circ$C, a fall of 52.8 K over the decade. Which column is higher at a given content depends on the chosen barriers and has no wider meaning.

The balance can be checked by hand at $c_0=10^{21}$ cm$^{-3}$. At 608.5 K, $\varepsilon=26.7$ and $a=26.7/608.5=0.0439$ K$^{-1}$. The rate constant is $k_2=8.1\times10^{-12}e^{-26.7}=2.06\times10^{-23}$ cm$^3$/s, so $c_0K'=0.0206/0.5=0.041$ K$^{-1}$. With the fraction $0.534$ left, $2c_0K'x=0.044$ K$^{-1}$, equal to $a$ within rounding.

At $3\times10^{20}$ cm$^{-3}$, $\varepsilon=25.58$. The leading slope in \eqref{eq:slopeapprox} is $-635.0/25.58=-24.8$ K per unit of $\ln c_0$. The factor $1-2/25.58=0.922$ changes it to $-22.9$ K, while \eqref{eq:slope} and finite differences of integrated peaks both give $-22.97$ K. Multiplying by $\ln10=2.303$ gives $-52.9$ K per decade, close to the full shift.

The fraction left at the first-order peak is $0.389$; the second-order fractions are $0.534$ to $0.536$. The half-left estimate is too high by 1.4 to 1.8 K, in the expected direction. The edges behave as derived: the ratio of second-order signals at the two extreme contents is $99.7$ at 500 K and $1.036$ at 780 K.

\section{Other contributions, one at a time}

\subsection{Thickness}

Both terms of $G$ are proportional to $A_2$, so \eqref{eq:G} fixes $T_p$ through the product $A_2c_0$. For surface recombination $A_2\propto1/d$, and doubling the thickness at fixed concentration acts like halving $c_0$. A diffusion calculation for 40 nm and $10^{21}$ cm$^{-3}$ puts the peak at 623.6 K, 15 K above that of the 20 nm film. The thicker film holds twice as much hydrogen per area, yet peaks later. ``More content'' must therefore mean higher concentration at fixed thickness. The same product rule shows that a factor of two in the estimated $w$ would move the second-order peaks by 14 to 18 K, while leaving the trend intact.

\subsection{Finite diffusion}

The well-mixed model needs diffusion across the film to be fast compared with release. With a rough diffusivity of prefactor $10^{-3}$ cm$^2$/s and barrier 0.9 eV, the crossing time $d^2/D$ at the 608.5 K peak is 0.114 s. The release time $k_BT_p^2/(E_2\beta)$ is 45.6 s, some 400 times longer. Solving the diffusion equation with recombination at the open face changes the two extreme peaks by no more than about 0.02 K.

The opposite limit is different in kind. If diffusion is slow and recombination fast, the concentration at the open face is held near zero. If $D$ does not depend on $c$, the diffusion equation with $c=0$ there is linear: multiplying the initial profile by ten multiplies the outgoing flux by ten at all times. The peak is then independent of content, even though every molecule forms by pairing. With a diffusion barrier of 1.3 eV, a recombination barrier of 0.7 eV and the other settings unchanged, the peaks at $10^{20}$ and $10^{21}$ cm$^{-3}$ both lie at 623.7 K and differ by only 0.03 K. Pairing shifts the peak when it is the slow step, not merely when it occurs.

\subsection{Unequal traps}

An amorphous oxide offers sites of different depth. Suppose each site releases its atom independently, without retrapping. If added hydrogen fills all depths in the same proportion, every partial curve scales alike and the peak stays fixed. If the deepest sites fill first, added hydrogen occupies shallower sites and leaves earlier.

Take $2\times10^{21}$ traps per cm$^3$ with a Gaussian spread of standard deviation 0.05 eV about 1.8 eV. A content of $10^{20}$ cm$^{-3}$ fills the deepest 5\%, and $10^{21}$ cm$^{-3}$ the deepest half. The first-order peaks are then 656.1 and 633.1 K. Both exceed the single-barrier value of 622.6 K because every occupied site is deeper than the mean. The peak falls by about 23 K over the decade with no pairwise step at all.

A falling peak is therefore not proof of second order. Merging trailing edges are not proof either: the deepest traps are equally full in both films, so the last hydrogen to leave gives the same signal. The magnitude helps only if the spread and the order of filling are known.

Neglecting retrapping is itself an idealization. At this trap density a freed atom is likely to be recaptured many times before it crosses 20 nm. Take $N$ traps per volume, all of one depth, and let $R$ be the ratio of recapture to escape when all traps are empty. The loss rate is then $k_1c/[1+R(1-c/N)]$. A fuller film has fewer empty traps and loses its atoms more easily. With $N=2\times10^{21}$ cm$^{-3}$ and $E_1=1.8$ eV, the peak falls over the same decade by about 7 K for $R=10$ and by about 11 K for $R\sim10^3$, with no spread and no pairing.

\subsection{Repulsion between hydrogen atoms}

Let the first-order barrier fall by 0.5 eV times the ratio H/Hf, an assumed strength. With a rough HfO$_2$ density of 9 g/cm$^3$, $10^{21}$ H atoms per cm$^3$ correspond to H/Hf $=0.0388$. The initial barrier is lowered by $0.5\times0.0388=0.019$ eV, against 0.002 eV at the lower content. Write the barrier as $E_1-gc$. With $dc/dT=-k_1c/\beta$, the logarithmic derivative of the signal $k_1c$ is
\begin{equation}
\frac{d\ln(k_1c)}{dT}=\frac{E_1-gc}{k_BT^2}-\frac{k_1}{\beta}\left(1+\frac{gc}{k_BT}\right).
\end{equation}
The hydrogen still present at the peak makes $k_1$ larger and also adds the term $gc/k_BT$, which arises because the barrier recovers as the film empties. Compared with a film without repulsion, both bring the zero to a lower temperature. Only the hydrogen left at the peak counts, not the full initial content. The computed shift is $-4.5$ K over the decade.

\subsection{Return of H$_2$}

At pumping speed $S$, a film of area $\mathcal A$ emitting flux $\Phi$ maintains a gas density $\Phi\mathcal A/S$. Molecules of mean speed $\bar v$ strike the film at $\bar v/4$ times this density, and a fraction $\sigma$ sticks. The returned fraction is
\begin{equation}
\rho=\frac{\sigma\mathcal A\bar v}{4S}.
\end{equation}
For $\mathcal A=1$ cm$^2$, $S=100$ L/s, gas at 300 K and an assumed $\sigma=0.01$, $\rho=0.0044$. This form holds for $\rho\ll1$; in general the gas density is set by the net flux, and the returned fraction is $\rho/(1+\rho)$. Net release is reduced by this fraction, so the second-order peak rises by roughly $\rho k_BT_p^2/E_2\approx0.1$ K. A much stickier surface or a weaker pump would make this matter.

\section{Weighing the contributions}

The shifts below compare $10^{21}$ with $10^{20}$ cm$^{-3}$ in a 20 nm film at 0.5 K/s:
\begin{center}
\begin{tabular}{lr}
independent release, one barrier & 0 K\\
slow diffusion, fast pairing & $-0.03$ K\\
independent release with repulsion & $-4.5$ K\\
independent release, deepest traps first & $-23$ K\\
slow random pairing & $-52.8$ K
\end{tabular}
\end{center}
For these parameters pairing is the largest effect, but trap filling reaches 44\% of it with a spread of only 0.05 eV. The trap shift grows with that spread, to about $-49$ K at 0.10 eV and $-75$ K at 0.15 eV, where it exceeds pairing. The pairing shift is set mainly by $k_BT_p^2/E_2$.

Set beside a real HfO$_2$ film, the concentrations and heating rate are plausible rough values, while the barriers are not measurements. A thickness of 20 nm is large for a gate dielectric, which is typically a few nanometres; by the product rule, a film five times thinner would peak roughly 35 K lower in second order. An amorphous film offers a spread of barriers instead of the single one assumed, and the trap example shows that this can move a first-order peak by tens of kelvin. Real films may also crystallize during the ramp and lose hydrogen as water. Neither is included, and their effect on the peak is not estimated here. The kinetic order should therefore be inferred from a content series at fixed thickness and heating rate only when diffusion is known to be fast, the trap distribution narrow, retrapping negligible or the traps far from full, and the repulsion between hydrogen atoms weak. The numerical output below lists the values used.

\section*{Table of computed values}
\begin{verbatim}
heating rate: 0.5 K/s; ramp start: 300 K
film thickness: 20 nm; site spacing: 0.3 nm
attempt frequency: 1e+13 1/s
barriers first, second order: 1.8, 1.4 eV
second-order prefactor: 8.10e-12 cm^3/s
half-loss time, 400 atoms: singles 0.6919, pairs 2.491e-03 (1/rate)
half-loss time, 4000 atoms: singles 0.6930, pairs 2.499e-04 (1/rate)
first order, c0 = 1e+20 cm^-3: Tp = 622.64 K, left 0.389
first order, c0 = 3e+20 cm^-3: Tp = 622.64 K, left 0.389
first order, c0 = 1e+21 cm^-3: Tp = 622.64 K, left 0.389
first order, Tp from formula: 622.64 K = 349.5 C
second order, c0 = 1e+20 cm^-3: Tp = 661.26 K = 388.1 C
  formula 661.26 K; half-left estimate 663.02 K; left 0.536
second order, c0 = 3e+20 cm^-3: Tp = 635.02 K = 361.9 C
  formula 635.02 K; half-left estimate 636.59 K; left 0.535
second order, c0 = 1e+21 cm^-3: Tp = 608.48 K = 335.3 C
  formula 608.48 K; half-left estimate 609.87 K; left 0.534
second-order shift over the decade: -52.8 K
at c0 = 3e20 cm^-3: E/(kB Tp) = 25.58
dTp/dln c0: numerical -22.97 K, formula -22.97 K, -kB Tp^2/E -24.82 K
second-order rate ratio, high/low content: 99.7 at 500 K, 1.036 at 780 K
diffusion: D0 = 1e-03 cm^2/s, barrier 0.9 eV
at 1e21 cm^-3 peak: d^2/D = 0.114 s, release time kB Tp^2/(E beta) = 45.6 s
Tp with diffusion, 1e20 and 1e21 cm^-3: 661.27, 608.50 K
film of 40 nm, 1e21 cm^-3: Tp = 623.55 K
diffusion-limited (1.3 eV; pairing 0.7 eV): Tp = 623.74, 623.71 K
trap spread 0.05 eV, 2e+21 traps/cm^3, deepest first:
  first-order Tp, 1e20 and 1e21 cm^-3: 656.1, 633.1 K
HfO2 density 9.0 g/cm^3: H/Hf at 1e21 cm^-3 = 0.0388
repulsion 0.5 eV per unit H/Hf: first-order shift -4.53 K over the decade
H2 return: area 1.0 cm^2, pump 100 L/s, sticking 0.01, gas 300 K
  returned fraction 0.0044, Tp raised by about 0.10 K
\end{verbatim}
